# Ambipolar Drift Mobility and Its Vanishing at Equal Carrier Densities: a numerical check

```python
"""
Ambipolar drift of a quasi-neutral carrier disturbance.
Result under test, for constant mobilities mu_n, mu_p and densities n, p:
    mu_a = mu_n mu_p (n-p)/(mu_n n + mu_p p),  zero when n = p,
    D_a  = (mu_n n D_p + mu_p p D_n)/(mu_n n + mu_p p).
Positive mu_a means motion along the field E. Lengths are in cm, times in s,
densities in cm^-3, fields in V/cm. GaN material values are rough and typical.
Independent roads: symbolic elimination, eigenmodes of the linear
drift-diffusion-Poisson equations, and a nonlinear time-domain solution.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp

# Inputs
temperature = 300.0
mu_n, mu_p = 1000.0, 30.0
eps_rel = 9.5
field0 = 1000.0
width = 2.0e-4
lifetime = 1.0e-8
density0 = 1.0e16
vsat_n, vsat_p = 2.0e7, 1.0e7
mobility_slope = -0.02       # assumed d ln(mu_n) / d ln(n)
mass_e, mass_h = 0.2, 1.0    # in free-electron masses
exciton_binding = 0.025      # eV
energy_time = 3.0e-13        # electron energy relaxation time
heat_capacity = 3.0          # J/(cm^3 K)
gap = 3.4                    # eV
pulse_time = 1.0e-7
breakdown_field = 3.0e6

q = const.e
eps = eps_rel * const.epsilon_0 / 100.0
thermal_v = const.k * temperature / q
diff_n, diff_p = mu_n * thermal_v, mu_p * thermal_v
wave = 1.0 / width


def ambipolar(n, p):
    total = mu_n * n + mu_p * p
    mobility = mu_n * mu_p * (n - p) / total
    diffusion = (mu_n * n * diff_p + mu_p * p * diff_n) / total
    return mobility, diffusion


# Symbolic elimination of the unknown field gradient
n, p, mn, mp, dn, dp = sp.symbols("n p mn mp dn dp", positive=True)
E, slope, curve, gen, rate, grad_E = sp.symbols("E slope curve gen rate grad_E")
solution = sp.solve(
    [sp.Eq(rate, mn * (slope * E + n * grad_E) + dn * curve + gen),
     sp.Eq(rate, -mp * (slope * E + p * grad_E) + dp * curve + gen)],
    [rate, grad_E], dict=True)[0]
sym_total = mn * n + mp * p
sym_mu = mn * mp * (n - p) / sym_total
sym_diff = (mn * n * dp + mp * p * dn) / sym_total
assert sp.simplify(sp.diff(solution[rate], slope) + sym_mu * E) == 0
assert sp.simplify(sp.diff(solution[rate], curve) - sym_diff) == 0
assert sp.simplify(sp.diff(solution[rate], gen) - 1) == 0

# Drift speed from the hole share of a uniform current
excess = sp.symbols("excess")
share = mp * (p + excess) / (mn * (n + excess) + mp * (p + excess))
speed = sym_total * E * sp.diff(share, excess).subs(excess, 0)
assert sp.simplify(speed - sym_mu * E) == 0
assert sp.simplify(sp.diff(share.subs(n, p), excess)) == 0


# Full linear model; each flux is a positive density times speed
def electron_flux(n_, field):
    return mu_n * n_ * field


def hole_flux(p_, field):
    return mu_p * p_ * field


def partials(flux, density, field):
    hd, hf = 1e-5 * density, 1e-5 * field
    by_density = (flux(density + hd, field) - flux(density - hd, field)) / (2 * hd)
    by_field = (flux(density, field + hf) - flux(density, field - hf)) / (2 * hf)
    return by_density, by_field


def slow_mode(n_, p_, k, flux_n=electron_flux, flux_p=hole_flux):
    """Speed, spreading coefficient and relative charge of the slow mode."""
    fn_d, fn_f = partials(flux_n, n_, field0)
    fp_d, fp_f = partials(flux_p, p_, field0)
    a, b = fn_f * q / eps, fp_f * q / eps
    matrix = np.array([[1j * k * fn_d - a - diff_n * k**2, a],
                       [b, -1j * k * fp_d - b - diff_p * k**2]])
    values, vectors = np.linalg.eig(matrix)
    i = np.argmax(values.real)
    charge = 1.0 - vectors[0, i] / vectors[1, i]
    return -values[i].imag / k, -values[i].real / k**2, charge


def extra_spreading(n_, p_):
    a, b = q * mu_n * n_ / eps, q * mu_p * p_ / eps
    return a * b * (mu_n + mu_p)**2 * field0**2 / (a + b)**3


cases = [("electron excess", 1.001e16, 1e13),
         ("equal doping and pairs", 2e16, 1e16),
         ("strong injection", 1.1e17, 1e17),
         ("balanced", 1e16, 1e16),
         ("hole excess, mirror case", 1e13, 1.001e16)]
k_long = wave / 10
for name, n_, p_ in cases:
    mu_a, d_a = ambipolar(n_, p_)
    v_full, d_full, charge = slow_mode(n_, p_, k_long)
    assert abs(v_full - mu_a * field0) < 5e-4 * max(abs(mu_a), mu_p) * field0
    d_next = d_a + extra_spreading(n_, p_)
    assert abs(d_full / d_next - 1) < 2e-3
    tau_d = eps / (q * (mu_n * n_ + mu_p * p_))
    predicted = -tau_d * (1j * k_long * (mu_n + mu_p) * field0
                          - (diff_n - diff_p) * k_long**2)
    assert abs(charge / predicted - 1) < 0.02


# Nonlinear drift-diffusion-Poisson solution on a long ring
def run_packet(net_donors, pairs, peak):
    m, length = 200, 40e-4
    dx = length / m
    x = (np.arange(m) - (m - 1) / 2) * dx

    def rhs(t, y):
        holes_x, charge = y[:m], y[m:]
        holes = pairs / density0 + holes_x
        electrons = (pairs + net_donors) / density0 + holes_x - charge
        field = np.cumsum(charge, axis=0) * dx * density0 * q / eps
        field = field - field.mean(axis=0) + field0
        next_h = np.roll(holes, -1, axis=0)
        next_e = np.roll(electrons, -1, axis=0)
        flow_h = mu_p * (holes + next_h) / 2 * field - diff_p * (next_h - holes) / dx
        flow_e = (-mu_n * (electrons + next_e) / 2 * field
                  - diff_n * (next_e - electrons) / dx)
        change_h = -(flow_h - np.roll(flow_h, 1, axis=0)) / dx - holes_x / lifetime
        change_e = -(flow_e - np.roll(flow_e, 1, axis=0)) / dx - holes_x / lifetime
        return np.concatenate([change_h, change_h - change_e], axis=0)

    # Central differences are exact here because the equations are quadratic.
    step = 0.01
    shifts = step * np.eye(2 * m)

    def jacobian(t, y):
        column = y[:, None]
        return (rhs(t, column + shifts) - rhs(t, column - shifts)) / (2 * step)

    start = np.concatenate([peak / density0 * np.exp(-x**2 / (2 * width**2)),
                            np.zeros(m)])
    result = solve_ivp(rhs, (0, lifetime), start, method="BDF", jac=jacobian,
                       rtol=1e-6, atol=1e-7 * peak / density0, first_step=1e-14)
    assert result.success

    def moments(h):
        centre = np.sum(x * h) / np.sum(h)
        return centre, np.sum((x - centre)**2 * h) / np.sum(h)

    c0, s0 = moments(start[:m])
    c1, s1 = moments(result.y[:m, -1])
    return c1 - c0, (s1 - s0) / (2 * lifetime), np.sqrt(s1)


shift_min, spread_min, width_min = run_packet(density0, 1e13, 1e13)
shift_bal, spread_bal, width_bal = run_packet(0.0, density0, density0)
mu_min = ambipolar(1.001e16, 1e13)[0]
mu_bal, d_bal = ambipolar(density0, density0)
predicted_shift = mu_min * field0 * lifetime
assert abs(shift_min / predicted_shift - 1) < 5e-3
assert abs(shift_bal) < 2e-3 * predicted_shift
assert abs(spread_bal / d_bal - 1) < 0.02


# Departures from constant mobility at equal densities
def saturated(mobility, vsat, power):
    def flux(density, field):
        ratio = mobility * field / vsat
        return density * mobility * field / (1 + ratio**power)**(1 / power)
    return flux


def sat_speed(power, k):
    return slow_mode(density0, density0, k, saturated(mu_n, vsat_n, power),
                     saturated(mu_p, vsat_p, power))[0]


xn, xp = mu_n * field0 / vsat_n, mu_p * field0 / vsat_p
vn, vp = mu_n * field0 / (1 + xn), mu_p * field0 / (1 + xp)
dvn, dvp = mu_n / (1 + xn)**2, mu_p / (1 + xp)**2
sat_formula = (dvn * vp - dvp * vn) / (dvn + dvp)
assert abs(sat_speed(1, k_long) - sat_formula) < 3e-4 * mu_p * field0


def scattering_flux(density, field):
    return density * mu_n * (density / density0)**mobility_slope * field


slope_formula = -mobility_slope * field0 * mu_n * mu_p / (mu_n + mu_p)
slope_full = slow_mode(density0, density0, k_long, scattering_flux)[0]
assert abs(slope_full - slope_formula) < 3e-4 * mu_p * field0

# Sizes of other neglected effects
sigma_sum = (mu_n + mu_p) * density0
tau_bal = eps / (q * sigma_sum)
debye = np.sqrt(eps * thermal_v / (q * 2 * density0))
v_bal, d_full_bal, charge_bal = slow_mode(density0, density0, wave)
extra_bal = extra_spreading(density0, density0)
assert abs(extra_bal / (mu_n * mu_p * field0**2 * tau_bal) - 1) < 1e-10


def state_density(mass):
    return (mass * const.m_e * const.k * temperature
            / (2 * np.pi * const.hbar**2))**1.5 * 1e-6


degeneracy = density0 / (2**1.5 * 2 * state_density(mass_e))
reduced_mass = mass_e * mass_h / (mass_e + mass_h)
exciton_ratio = density0 / (state_density(reduced_mass)
                            * np.exp(-exciton_binding / thermal_v))
electron_heating = mu_n * field0**2 * energy_time / (1.5 * const.k / q)
joule = q * sigma_sum * field0**2
generation = density0 / lifetime
recombination_heat = generation * gap * q
lattice_heating = (joule + recombination_heat) * pulse_time / heat_capacity
mu_one_percent = ambipolar(1.01 * density0, density0)[0]

print(f"Temperature: {temperature:.0f} K; relative permittivity: {eps_rel:.1f}")
print(f"Electron, hole mobility: {mu_n:.0f}, {mu_p:.0f} cm2/Vs")
print(f"Electron, hole diffusion: {diff_n:.2f}, {diff_p:.4f} cm2/s")
print(f"Applied field: {field0/1000:.1f} kV/cm")
print(f"Packet rms width: {width*1e4:.1f} um; lifetime: {lifetime*1e9:.0f} ns")
print("Table: n, p [cm^-3]; mu_a [cm2/Vs]; D_a [cm2/s];")
print("  speed mu_a E, full-model speed at k = 1/width [cm/s]")
for name, n_, p_ in cases:
    mu_a, d_a = ambipolar(n_, p_)
    v_full = slow_mode(n_, p_, wave)[0]
    print(f"{name}: {n_:.3e}, {p_:.3e}; {mu_a:.3f}; {d_a:.3f}; "
          f"{mu_a*field0:.4e}, {v_full:.4e}")
print("Nonlinear runs over one lifetime:")
print(f"Minority packet peak and pair background: {1e13:.1e} cm^-3")
print(f"Minority packet shift, computed: {shift_min*1e4:.4f} um")
print(f"Minority packet shift, mu_a E t: {predicted_shift*1e4:.4f} um")
print(f"Balanced packet peak and pair background: {density0:.1e} cm^-3")
print(f"Balanced hole-excess centre shift, recombination tied to holes: {shift_bal*1e7:.3f} nm")
print(f"Balanced packet final rms width: {width_bal*1e4:.3f} um")
print(f"Balanced spreading, computed: {spread_bal:.4f} cm2/s")
print(f"Balanced spreading, D_a: {d_bal:.4f} cm2/s")
print("Balanced case, quasi-neutrality and neglected effects:")
print(f"Dielectric relaxation time: {tau_bal*1e12:.3f} ps")
print(f"Debye length: {debye*1e7:.1f} nm")
print(f"Relative charge mismatch at k = 1/width: {abs(charge_bal)*100:.3f} %")
print(f"Extra field-driven spreading: {extra_bal:.4f} cm2/s")
print(f"mu_a with n 1 % above p: {mu_one_percent:.3f} cm2/Vs")
print(f"Assumed saturation speeds e, h: {vsat_n:.1e}, {vsat_p:.1e} cm/s")
print(f"Residual speed, saturation power 1: {sat_speed(1, k_long):.1f} cm/s")
print(f"Residual speed, saturation power 2: {sat_speed(2, k_long):.1f} cm/s")
print(f"Saturation-1 weak-packet shift in a lifetime: {sat_formula*lifetime*1e7:.1f} nm")
print(f"Assumed log slope of electron mobility: {mobility_slope:.2f}")
print(f"Residual speed from that slope: {slope_full:.1f} cm/s")
print(f"Electron mass, hole mass: {mass_e:.1f}, {mass_h:.1f} m_e")
print(f"Degeneracy correction to electron D/mu: {degeneracy*100:.3f} %")
print(f"Exciton binding: {exciton_binding*1000:.0f} meV")
print(f"Exciton-to-free-pair ratio: {exciton_ratio*100:.2f} %")
print(f"Energy relaxation time: {energy_time*1e12:.1f} ps")
print(f"Electron temperature rise: {electron_heating:.2f} K")
print(f"Pair generation rate: {generation:.2e} cm^-3 s^-1; gap: {gap:.1f} eV")
print(f"Joule heating: {joule:.3e} W/cm3")
print(f"Recombination heating, upper bound: {recombination_heat:.3e} W/cm3")
print(f"Heat capacity: {heat_capacity:.1f} J/(cm3 K)")
print(f"Lattice rise in {pulse_time*1e9:.0f} ns: {lattice_heating:.4f} K")
print(f"Rough breakdown field: {breakdown_field/1e6:.1f} MV/cm")
print(f"Applied/breakdown field: {field0/breakdown_field:.2e}")
print("every check passed")
```

It prints:

```
Temperature: 300 K; relative permittivity: 9.5
Electron, hole mobility: 1000, 30 cm2/Vs
Electron, hole diffusion: 25.85, 0.7756 cm2/s
Applied field: 1.0 kV/cm
Packet rms width: 2.0 um; lifetime: 10 ns
Table: n, p [cm^-3]; mu_a [cm2/Vs]; D_a [cm2/s];
  speed mu_a E, full-model speed at k = 1/width [cm/s]
electron excess: 1.001e+16, 1.000e+13; 29.969; 0.776; 2.9969e+04, 2.9969e+04
equal doping and pairs: 2.000e+16, 1.000e+16; 14.778; 1.146; 1.4778e+04, 1.4783e+04
strong injection: 1.100e+17, 1.000e+17; 2.655; 1.441; 2.6549e+03, 2.6564e+03
balanced: 1.000e+16, 1.000e+16; 0.000; 1.506; 0.0000e+00, 1.8795e+01
hole excess, mirror case: 1.000e+13, 1.001e+16; -966.806; 25.044; -9.6681e+05, -9.6635e+05
Nonlinear runs over one lifetime:
Minority packet peak and pair background: 1.0e+13 cm^-3
Minority packet shift, computed: 2.9959 um
Minority packet shift, mu_a E t: 2.9969 um
Balanced packet peak and pair background: 1.0e+16 cm^-3
Balanced hole-excess centre shift, recombination tied to holes: 0.015 nm
Balanced packet final rms width: 2.652 um
Balanced spreading, computed: 1.5170 cm2/s
Balanced spreading, D_a: 1.5059 cm2/s
Balanced case, quasi-neutrality and neglected effects:
Dielectric relaxation time: 0.510 ps
Debye length: 26.1 nm
Relative charge mismatch at k = 1/width: 0.264 %
Extra field-driven spreading: 0.0153 cm2/s
mu_a with n 1 % above p: 0.288 cm2/Vs
Assumed saturation speeds e, h: 2.0e+07, 1.0e+07 cm/s
Residual speed, saturation power 1: -1356.7 cm/s
Residual speed, saturation power 2: -72.4 cm/s
Saturation-1 weak-packet shift in a lifetime: -135.7 nm
Assumed log slope of electron mobility: -0.02
Residual speed from that slope: 582.7 cm/s
Electron mass, hole mass: 0.2, 1.0 m_e
Degeneracy correction to electron D/mu: 0.158 %
Exciton binding: 25 meV
Exciton-to-free-pair ratio: 3.08 %
Energy relaxation time: 0.3 ps
Electron temperature rise: 2.32 K
Pair generation rate: 1.00e+24 cm^-3 s^-1; gap: 3.4 eV
Joule heating: 1.650e+06 W/cm3
Recombination heating, upper bound: 5.447e+05 W/cm3
Heat capacity: 3.0 J/(cm3 K)
Lattice rise in 100 ns: 0.0732 K
Rough breakdown field: 3.0 MV/cm
Applied/breakdown field: 3.33e-04
every check passed
```
